# Margin comments on the Domenicali heat balance

The line to be annotated is

$$c\,\frac{\partial T}{\partial t}=\nabla\!\cdot(\kappa\nabla T)+\rho J^2-T\,\mathbf J\cdot\nabla\alpha .\tag{D}$$

Here $T$ is the temperature, $\mathbf J$ the conventional electric current density, $\rho=1/\sigma$ the resistivity, $\alpha$ the Seebeck coefficient, $\kappa$ the thermal conductivity and $c$ the heat capacity per volume. The comments derive (D) from two transport laws and two conservation laws, and then solve it for a leg.

**Premises.** The solid is rigid and isotropic, there is no magnetic field, and local equilibrium holds, so that every point has a temperature. One type of mobile carrier is present, with signed charge $Q$ and a density $n(\mathbf r)$ that is constant in time. The coefficients $\alpha,\rho,\kappa$ may depend on temperature and on position.

## Comment 1, beside $\mathbf J=\sigma(\mathbf E-\alpha\nabla T)$

*Which field is $\mathbf E$?* Let $\phi$ be the electrostatic potential and $\mu$ the chemical potential per carrier. The electrochemical potential per unit charge is

$$\psi=\phi+\frac{\mu}{Q},\qquad \mathbf E\equiv-\nabla\psi .$$

Thus $\mathbf E$ contains the gradient of $\mu/Q$ besides the electrostatic field $-\nabla\phi$. Solving the transport law for the field gives

$$\mathbf E=\rho\mathbf J+\alpha\nabla T .\tag{1}$$

At $\mathbf J=0$ this becomes $\mathbf E=\alpha\nabla T$, which fixes the sign convention of $\alpha$.

## Comment 2, beside $\mathbf q=\alpha T\mathbf J-\kappa\nabla T$

*Which conductivity is $\kappa$?* Setting $\mathbf J=0$ leaves $\mathbf q=-\kappa\nabla T$, so $\kappa$ belongs to zero current. Inserting the first transport law instead gives

$$\mathbf q=\alpha T\sigma\mathbf E-(\kappa+\sigma\alpha^2T)\nabla T ,$$

so the coefficient at $\mathbf E=0$ is larger by $\sigma\alpha^2T$. Equation (D) contains the zero-current coefficient because its independent flux is $\mathbf J$.

*Why $\alpha T$?* In general the current carries heat $\Pi\mathbf J$, with $\Pi$ the Peltier coefficient. Onsager symmetry without a magnetic field gives the Kelvin relation $\Pi=\alpha T$, which is used from here on.

## Comment 3, beside "charge is conserved"

The continuity equation for the mobile charge is

$$Q\,\frac{\partial n}{\partial t}+\nabla\cdot\mathbf J=0 .$$

Since $n$ is constant in time,

$$\nabla\cdot\mathbf J=0 .\tag{2}$$

The temperature may still vary in time: the premise restricts $n$, not $T$.

## Comment 4, beside "energy is conserved"

*Where does the source $\mathbf E\cdot\mathbf J$ come from?* Let $u$ be the energy density without the electrostatic energy of the carriers, and $\mathbf J_u$ its flux. The electrostatic field does work $-\mathbf J\cdot\nabla\phi$ per volume and time, hence

$$\frac{\partial u}{\partial t}=-\nabla\cdot\mathbf J_u-\mathbf J\cdot\nabla\phi .$$

The heat flux is what remains of $\mathbf J_u$ when the chemical potential carried by the particles is removed. The particle flux is $\mathbf J/Q$, so

$$\mathbf J_u=\mathbf q+\frac{\mu}{Q}\,\mathbf J .$$

Taking the divergence and using (2),

$$\nabla\cdot\mathbf J_u=\nabla\cdot\mathbf q+\mathbf J\cdot\nabla\frac{\mu}{Q} .$$

The two potential gradients combine into $\nabla\psi=-\mathbf E$:

$$\frac{\partial u}{\partial t}=-\nabla\cdot\mathbf q+\mathbf E\cdot\mathbf J .$$

At a fixed point $n$ does not change, so $u$ varies in time through $T$ alone. With $c=(\partial u/\partial T)_n$,

$$c\,\frac{\partial T}{\partial t}=-\nabla\cdot\mathbf q+\mathbf E\cdot\mathbf J .\tag{3}$$

The term $\mathbf E\cdot\mathbf J$ is not yet Joule heat. By (1) it equals

$$\mathbf E\cdot\mathbf J=\rho J^2+\alpha\,\mathbf J\cdot\nabla T .\tag{4}$$

## Comment 5, beside "substituting, we find"

*Which terms cancel?* The product rule and (2) give

$$\nabla\cdot(\alpha T\mathbf J)=\mathbf J\cdot\nabla(\alpha T)=\alpha\,\mathbf J\cdot\nabla T+T\,\mathbf J\cdot\nabla\alpha .$$

Therefore

$$-\nabla\cdot\mathbf q=\nabla\cdot(\kappa\nabla T)-\alpha\,\mathbf J\cdot\nabla T-T\,\mathbf J\cdot\nabla\alpha .\tag{5}$$

Adding (4) to (5) removes the pair $\pm\alpha\,\mathbf J\cdot\nabla T$. The first member of the pair is work done by the field against the Seebeck effect; the second is the change of carried heat due to the change of $T$ along the current. What is left is (D).

The cancellation needs $\Pi=\alpha T$. With a free $\Pi$ the non-conductive source would read $\rho J^2+\alpha\,\mathbf J\cdot\nabla T-\mathbf J\cdot\nabla\Pi$.

## Comment 6, beside $T\,\mathbf J\cdot\nabla\alpha$

*Is this the Thomson term?* It contains the Thomson term. For $\alpha=\alpha(T,\mathbf r)$ the chain rule gives

$$\nabla\alpha=\left(\frac{\partial\alpha}{\partial T}\right)_{\mathbf r}\nabla T+(\nabla\alpha)_T ,$$

where the last gradient is taken at constant $T$. With the Thomson coefficient $\tau=T(\partial\alpha/\partial T)_{\mathbf r}$,

$$T\,\mathbf J\cdot\nabla\alpha=\tau\,\mathbf J\cdot\nabla T+T\,\mathbf J\cdot(\nabla\alpha)_T .$$

The first part is the Thomson term. The second is the distributed Peltier term, which vanishes in a homogeneous material. Both enter (D) with a minus sign: a current that flows toward larger $\alpha$ absorbs heat.

*How does the distributed term become a junction term?* Let a lead with Seebeck coefficient $\alpha_m$ meet the leg in a thin layer at temperature $T_h$, without contact resistance. For current $J$ from lead to leg, the heat absorbed per area in the layer is

$$\int T_hJ\,\frac{d\alpha}{dx}\,dx=T_hJ(\alpha-\alpha_m) .$$

This is the Peltier heat of the junction, obtained from the same term of (D).

## Comment 7, beside the signs of the sources

*Which terms are irreversible?* At fixed $n$ the entropy density $s$ obeys $\partial s/\partial t=(c/T)\,\partial T/\partial t$, and the entropy flux is $\mathbf q/T=\alpha\mathbf J-\kappa\nabla T/T$. Its divergence is

$$\nabla\cdot\frac{\mathbf q}{T}=\mathbf J\cdot\nabla\alpha-\frac{\nabla\cdot(\kappa\nabla T)}{T}+\frac{\kappa|\nabla T|^2}{T^2} .$$

Adding (D) divided by $T$ gives the entropy production

$$\frac{\partial s}{\partial t}+\nabla\cdot\frac{\mathbf q}{T}=\frac{\rho J^2}{T}+\frac{\kappa|\nabla T|^2}{T^2} .$$

The term $T\,\mathbf J\cdot\nabla\alpha$ has dropped out. It exchanges heat without producing entropy, and it changes sign with $\mathbf J$, whereas $\rho J^2$ does not.

## Comment 8, beside "for constant properties"

*What has to be constant?* Take a leg of length $L$ and uniform cross-section, with sides that pass neither heat nor charge. Its ends are held at $T(0)=T_h$ and $T(L)=T_c$, and $\Delta T=T_h-T_c>0$. Current along $+x$ counts as positive, so positive $J$ flows from hot to cold. By (2), $J$ does not depend on $x$.

Let $\alpha,\rho,\kappa$ be independent of temperature and position. Then $\nabla\alpha=0$, and the steady form of (D) is

$$\kappa\,\frac{d^2T}{dx^2}=-\rho J^2 .$$

Two integrations give

$$\frac{dT}{dx}=A-\frac{\rho J^2x}{\kappa},\qquad T=B+Ax-\frac{\rho J^2x^2}{2\kappa} .$$

The hot end requires $B=T_h$. The cold end requires

$$A=-\frac{\Delta T}{L}+\frac{\rho J^2L}{2\kappa} .$$

Collecting terms,

$$T(x)=T_h-\Delta T\,\frac{x}{L}+\frac{\rho J^2}{2\kappa}\,x(L-x) .\tag{6}$$

The deviation from the straight line is largest at $x=L/2$, where it equals $\rho J^2L^2/(8\kappa)$.

*Can the leg be hotter inside than at its hot end?* The slope decreases with $x$, so an interior maximum requires $A>0$, that is $\rho J^2L^2/(2\kappa)>\Delta T$. If $A\le0$, the temperature falls all the way from $T_h$ to $T_c$.

## Comment 9, beside the missing $\alpha$ in the profile

*Where has the Peltier heat gone?* It is absent from (6) but present in the heat flux. With the slope of (6) at the ends,

$$q(0)=\alpha T_hJ+\frac{\kappa\Delta T}{L}-\frac{\rho J^2L}{2},$$

$$q(L)=\alpha T_cJ+\frac{\kappa\Delta T}{L}+\frac{\rho J^2L}{2} .$$

Half of the Joule heat lowers the heat drawn at the hot end, and half adds to the heat rejected at the cold end. This equal division follows from the constant coefficients used in (6).

The difference of the fluxes is the electric power delivered per area:

$$p=q(0)-q(L)=\alpha\Delta T\,J-\rho LJ^2 .\tag{7}$$

The potential confirms it. Integrating (1) gives $\psi(L)-\psi(0)=\alpha\Delta T-\rho JL$, and multiplication by $J$ returns (7).

*Which current gives the largest power?* Completing the square,

$$p=\frac{\alpha^2\Delta T^2}{4\rho L}-\rho L\left(J-\frac{\alpha\Delta T}{2\rho L}\right)^2 ,$$

so the maximum lies at $J=\alpha\Delta T/(2\rho L)$. At this current, the condition of Comment 8 for an interior temperature maximum becomes $\alpha^2\Delta T/(\rho\kappa)>8$.

## Comment 10, beside "neglecting the Thomson effect"

*What does (6) become with a Thomson term?* Keep the material homogeneous and $\rho,\kappa$ constant, but let $\tau$ be a nonzero constant. Integrating $d\alpha/dT=\tau/T$ shows that this means $\alpha(T)=\alpha(T_c)+\tau\ln(T/T_c)$. Let $J\neq0$, and define

$$\xi=\frac{x}{L},\qquad s=\frac{\tau JL}{\kappa},\qquad b=\frac{\rho J^2L^2}{\kappa} .$$

Here $s$ is a pure number and $b$ a temperature. The steady form of (D) becomes

$$\frac{d^2T}{d\xi^2}-s\,\frac{dT}{d\xi}+b=0 .$$

A particular solution is $b\xi/s$, and the homogeneous equation is solved by a constant and by $e^{s\xi}$. The hot-end condition leaves

$$T=T_h+\frac{b\xi}{s}+C\,(e^{s\xi}-1) .$$

The cold end gives $C=-(\Delta T+b/s)/(e^s-1)$. With

$$f(\xi)=\frac{e^{s\xi}-1}{e^s-1}$$

the profile is

$$T=T_h-\Delta T\,f(\xi)+\frac{b}{s}\,[\xi-f(\xi)] .\tag{8}$$

*Does it return to (6)?* Expanding numerator and denominator of $f$ to second order in $s$ gives

$$f=\xi-\frac{s}{2}\,\xi(1-\xi)+O(s^2) .$$

Hence $f\to\xi$ and $(\xi-f)/s\to\xi(1-\xi)/2$ as $s\to0$, and (8) passes into (6).

*Which way does the Thomson term bend the profile?* Its heat source is $-\tau J\,dT/dx$. Where $T$ falls along $x$, positive $\tau J$ releases heat and negative $\tau J$ absorbs it. The mean of this source over the leg is $\tau J\Delta T/L$, because the integral of $dT/dx$ is $-\Delta T$.

## Comment 11, numbers for a silicon–germanium leg

Take a model p-type leg of Si$_{1-y}$Ge$_y$ with $y=$ 0.2, between $T_h=$ 1200 K and $T_c=$ 600 K. The following leg parameters are assumed:

| Assumed parameter | Value |
|---|---|
| Length $L$ | 10 mm |
| Seebeck coefficient $\alpha$ | 2.5 × 10⁻⁴ V/K |
| Resistivity $\rho$ | 2 × 10⁻⁵ Ω m |
| Thermal conductivity $\kappa$ | 4.5 W/(m K) |

The leads are assumed to have $\alpha_m=0$ and no contact resistance. The results are therefore those of the model leg.

**Current and power.** The current density of largest power is $J=\alpha\Delta T/(2\rho L)=$ 37.5 A/cm². The fluxes of Comment 9 are $q(0)=$ 36.8 W/cm² and $q(L)=$ 34.0 W/cm². Their difference is $p=$ 2.81 W/cm², so the efficiency $p/q(0)$ is 7.63 %.

**Constant properties.** The Joule source is $\rho J^2=$ 2.81 W/cm³. By (6) it raises the middle of the leg by 7.81 K above the straight line. The quantity $\alpha^2\Delta T/(\rho\kappa)$ is 0.417, which is below 8, so this profile has no interior maximum.

**With a Thomson term.** Now replace constant $\alpha$ by the law of Comment 10, with an assumed $\tau=$ 10⁻⁴ V/K, and impose the same $J$. Then $s=$ 0.0833, and the mean Thomson source $\tau J\Delta T/L$ is 2.25 W/cm³. Equations (6) and (8) give these temperatures:

| $x/L$ | Straight line, K | Joule heat, eq. (6), K | Joule and Thomson heat, eq. (8), K |
|---|---|---|---|
| 1/4 | 1050.0 | 1055.9 | 1060.5 |
| 1/2 | 900.0 | 907.8 | 914.1 |
| 3/4 | 750.0 | 755.9 | 760.6 |

The Thomson term adds 6.25 K at the middle. The sign agrees with Comment 10: current flowing from hot to cold with positive $\tau$ releases heat inside the leg.